# Basal-Slip Schmid Factor of a Semipolar (20-21) Wurtzite Film: verification in Python

```python
# Result under test: for a (20-21) wurtzite film under equibiaxial stress the
# largest Schmid factor of basal <11-20> slip is m = 6 r / (16 r^2 + 3),
# r = c/a, which is about 0.215 at r = 1.626.
# Symbols: n surface normal; theta angle between n and the c axis;
# e1 in-plane a direction; e2 in-plane projection of the c axis;
# s1, s2 principal film stresses along e1, e2; tau resolved basal shear stress.
import numpy as np
from scipy.optimize import minimize, brentq


def unit(v):
    return v / np.linalg.norm(v)


def lattice(a, c):
    return np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])


def surface_normal(cell):
    reciprocal = np.linalg.inv(cell).T
    return unit(2 * reciprocal[0] + reciprocal[2])


def basal_burgers(cell):
    # shortest basal lattice vectors, one of each +/- pair
    found = []
    for u in range(-2, 3):
        for v in range(-2, 3):
            if (u, v) > (0, 0):
                found.append(u * cell[0] + v * cell[1])
    shortest = min(np.linalg.norm(b) for b in found)
    return [b for b in found if np.linalg.norm(b) < 1.01 * shortest]


def resolved_shears(stress, cell):
    plane_normal = unit(np.cross(cell[0], cell[1]))
    return np.array([abs(unit(b) @ stress @ plane_normal)
                     for b in basal_burgers(cell)])


def schmid_formula(r):
    return 6 * r / (16 * r**2 + 3)


# ---- geometry and Schmid factor
for r in (1.55, 1.60, 1.626, np.sqrt(8 / 3), 1.70):
    cell = lattice(1.0, r)
    n = surface_normal(cell)
    assert abs(np.hypot(n[0], n[1]) / n[2] - 4 * r / np.sqrt(3)) < 1e-10
    equibiaxial = np.eye(3) - np.outer(n, n)
    factors = np.sort(resolved_shears(equibiaxial, cell))
    assert len(factors) == 3
    assert factors[0] < 1e-12
    assert np.allclose(factors[1:], schmid_formula(r), atol=1e-12)
    uniaxial = -np.outer(n, n)
    assert np.allclose(np.sort(resolved_shears(uniaxial, cell)), factors)

ratio = 1.626
a_sub = 0.3189
cell = lattice(a_sub, ratio * a_sub)
n = surface_normal(cell)
c_hat = np.array([0.0, 0.0, 1.0])
theta = np.arccos(n @ c_hat)
e1 = unit(cell[1])
e2 = unit(c_hat - (c_hat @ n) * n)
assert abs(e1 @ n) < 1e-12 and abs(e1 @ e2) < 1e-12
factors = resolved_shears(np.eye(3) - np.outer(n, n), cell)
m_max = factors.max()
assert abs(m_max - 0.215) < 0.0005
projection = unit(np.array([n[0], n[1], 0.0]))
slip_angles = [np.degrees(np.arccos(min(1.0, abs(unit(b) @ projection))))
               for b in basal_burgers(cell)]
assert np.allclose(np.sort(slip_angles), [30, 30, 90], atol=1e-5)
scan = np.linspace(0, np.pi, 3601)
directions = np.array([np.cos(scan), np.sin(scan), 0 * scan]).T
any_direction = np.max(np.abs((directions @ n) * (n @ c_hat)))
assert abs(any_direction - np.sin(theta) * np.cos(theta)) < 1e-6

# unequal principal stresses: only s2 drives basal slip
for s1, s2 in ((1.0, 0.4), (-2.0, 1.3), (3.0, 0.0)):
    stress = s1 * np.outer(e1, e1) + s2 * np.outer(e2, e2)
    assert abs(resolved_shears(stress, cell).max() - m_max * abs(s2)) < 1e-12

# ---- coherent InGaN film on GaN; rough typical material parameters
x_in = 0.06
thickness = 50.0                                        # nm
a_inn, c_inn = 0.3545, 0.5703                           # nm
stiff_gan = np.array([390.0, 145.0, 106.0, 398.0, 105.0])   # GPa
stiff_inn = np.array([223.0, 115.0, 92.0, 224.0, 48.0])     # GPa
c11, c12, c13, c33, c44 = (1 - x_in) * stiff_gan + x_in * stiff_inn
c_sub = ratio * a_sub
a_film = (1 - x_in) * a_sub + x_in * a_inn
c_film = (1 - x_in) * c_sub + x_in * c_inn
strain_a = a_sub / a_film - 1
strain_c = c_sub / c_film - 1
mismatch = np.diag([strain_a, strain_a, strain_c])

voigt = np.zeros((6, 6))
voigt[:3, :3] = [[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]
voigt[3, 3] = voigt[4, 4] = c44
voigt[5, 5] = (c11 - c12) / 2
index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
stiffness = voigt[index[:, :, None, None], index[None, None, :, :]]


def hooke(strain):
    return np.einsum('ijkl,kl->ij', stiffness, strain)


def total_strain(g):
    return mismatch + (np.outer(g, n) + np.outer(n, g)) / 2


def coherent_state(extra_stress):
    # g makes the surface traction vanish while the interface stays coherent
    acoustic = np.einsum('ijkl,j,l->ik', stiffness, n, n)
    g = -np.linalg.solve(acoustic, (hooke(mismatch) + extra_stress) @ n)
    return g, hooke(total_strain(g)) + extra_stress


g_film, film_stress = coherent_state(np.zeros((3, 3)))


def scaled_energy(u):
    strain = total_strain(1e-3 * u)
    return 0.5e4 * np.sum(strain * hooke(strain))


best = minimize(scaled_energy, np.zeros(3), method='BFGS')
# finite-difference gradients limit the minimiser to a few digits
assert np.allclose(1e-3 * best.x, g_film, atol=1e-6)
assert np.max(np.abs(film_stress @ n)) < 1e-10
assert abs(e1 @ film_stress @ e2) < 1e-10
s1 = e1 @ film_stress @ e1
s2 = e2 @ film_stress @ e2
s_mean = (s1 + s2) / 2
tau = resolved_shears(film_stress, cell).max()
assert abs(tau - schmid_formula(ratio) * abs(s2)) < 1e-10
tau_model = m_max * abs(s_mean)

# ---- sizes of neglected effects
deformed = cell @ (np.eye(3) + np.outer(g_film, n)).T
# 1 percent window keeps all three slightly distorted slip vectors
tau_deformed = resolved_shears(film_stress, deformed).max()
tilt = np.degrees(np.arccos(np.clip(
    unit(np.cross(deformed[0], deformed[1])) @ c_hat, -1, 1)))

field = 1.0                                             # MV/cm
e31, e33, e15 = -0.4, 0.7, -0.3                         # C/m^2
fx, fy, fz = 0.1 * field * n            # C/m^2 times this gives GPa
piezo = -np.array([[e31 * fz, 0, e15 * fx],
                   [0, e31 * fz, e15 * fy],
                   [e15 * fx, e15 * fy, e33 * fz]])
_, stress_with_field = coherent_state(piezo)
tau_field = resolved_shears(stress_with_field, cell).max()

heating = 800.0                                         # K
expand_a, expand_c = 5.6e-6, 3.2e-6                     # 1/K
ratio_hot = ratio * (1 + expand_c * heating) / (1 + expand_a * heating)
m_hot = schmid_formula(ratio_hot)

# ---- line tension and equilibrium critical thickness
slip_vectors = basal_burgers(cell)
active = slip_vectors[int(np.argmax(factors))]
burgers = np.linalg.norm(active)
work_per_thickness = tau * burgers / np.sin(theta)
assert abs(work_per_thickness - abs(s2 * (active @ e2))) < 1e-10
cos_line = abs(unit(active) @ e1)
assert abs(cos_line - 0.5) < 1e-10
poisson = 0.2
line_factor = (c44 * burgers**2 * (1 - poisson * cos_line**2)
               / (4 * np.pi * (1 - poisson)))


def critical_thickness(core):
    def balance(h):
        return work_per_thickness * h - line_factor * np.log(core * h / burgers)
    start = line_factor / work_per_thickness
    return brentq(balance, start, 100 * start)


def back_stress(core):
    return (line_factor * np.log(core * thickness / burgers)
            * np.sin(theta) / (burgers * thickness))


h_low, h_high = critical_thickness(1.0), critical_thickness(4.0)
for core, h_crit in ((1.0, h_low), (4.0, h_high)):
    assert (back_stress(core) < tau) == (thickness > h_crit)


def percent(new, old):
    return 100 * (new / old - 1)


print(f"c/a: {ratio:.3f}")
print(f"tan(theta): {np.tan(theta):.4f}")
print(f"theta, normal to c axis: {np.degrees(theta):.2f} deg")
print(f"sin(theta)cos(theta): {np.sin(theta) * np.cos(theta):.4f}")
print("slip angles phi: " + ", ".join(f"{v:.1f}" for v in slip_angles) + " deg")
print("three Schmid factors: " + ", ".join(f"{v:.4f}" for v in factors))
print(f"largest Schmid factor: {m_max:.4f}")
print(f"formula 6r/(16r^2+3): {schmid_formula(ratio):.4f}")
print(f"largest for any basal direction: {any_direction:.4f}")
print(f"factor at c/a = 1.600: {schmid_formula(1.6):.4f}")
print(f"factor at ideal c/a: {schmid_formula(np.sqrt(8 / 3)):.4f}")
print(f"In fraction: {x_in:.2f}")
print(f"film thickness: {thickness:.0f} nm")
print(f"GaN a, c: {a_sub:.4f}, {c_sub:.4f} nm")
print(f"InN a, c: {a_inn:.4f}, {c_inn:.4f} nm")
print(f"relaxed film a, c: {a_film:.5f}, {c_film:.5f} nm")
print(f"mismatch strain along a: {100 * strain_a:.3f} %")
print(f"mismatch strain along c: {100 * strain_c:.3f} %")
print(f"film C11, C12, C13: {c11:.1f}, {c12:.1f}, {c13:.1f} GPa")
print(f"film C33, C44: {c33:.1f}, {c44:.1f} GPa")
print(f"stress s1 along a: {s1:.3f} GPa")
print(f"stress s2 along projected c: {s2:.3f} GPa")
print(f"mean film stress: {s_mean:.3f} GPa")
print(f"basal shear, equibiaxial model: {tau_model:.4f} GPa")
print(f"basal shear, actual s1 and s2: {tau:.4f} GPa")
print(f"change from unequal stresses: {percent(tau, tau_model):.2f} %")
print(f"basal-plane tilt in film: {tilt:.3f} deg")
print(f"shear change from lattice distortion: {percent(tau_deformed, tau):.2f} %")
print(f"piezo e31, e33, e15: {e31:.1f}, {e33:.1f}, {e15:.1f} C/m^2")
print(f"assumed field along normal: {field:.1f} MV/cm")
print(f"shear change from that field: {percent(tau_field, tau):.2f} %")
print(f"expansion a, c: {expand_a:.1e}, {expand_c:.1e} 1/K")
print(f"heating: {heating:.0f} K")
print(f"c/a after heating: {ratio_hot:.4f}")
print(f"factor change from heating: {percent(m_hot, m_max):.2f} %")
print(f"Burgers vector length: {burgers:.4f} nm")
print(f"Poisson ratio in line energy: {poisson:.2f}")
print(f"line-energy prefactor K: {line_factor:.3f} GPa nm^2")
print(f"slip work per thickness: {work_per_thickness:.4f} GPa nm")
print(f"critical thickness, k=1: {h_low:.1f} nm")
print(f"critical thickness, k=4: {h_high:.1f} nm")
print(f"line back stress at film thickness, k=1: {back_stress(1.0):.3f} GPa")
print(f"line back stress at film thickness, k=4: {back_stress(4.0):.3f} GPa")
print("OK")
```

Output:

```
c/a: 1.626
tan(theta): 3.7551
theta, normal to c axis: 75.09 deg
sin(theta)cos(theta): 0.2487
slip angles phi: 90.0, 30.0, 30.0 deg
three Schmid factors: 0.0000, 0.2154, 0.2154
largest Schmid factor: 0.2154
formula 6r/(16r^2+3): 0.2154
largest for any basal direction: 0.2487
factor at c/a = 1.600: 0.2184
factor at ideal c/a: 0.2146
In fraction: 0.06
film thickness: 50 nm
GaN a, c: 0.3189, 0.5185 nm
InN a, c: 0.3545, 0.5703 nm
relaxed film a, c: 0.32104, 0.52164 nm
mismatch strain along a: -0.665 %
mismatch strain along c: -0.595 %
film C11, C12, C13: 380.0, 143.2, 105.2 GPa
film C33, C44: 387.6, 101.6 GPa
stress s1 along a: -2.563 GPa
stress s2 along projected c: -2.461 GPa
mean film stress: -2.512 GPa
basal shear, equibiaxial model: 0.5409 GPa
basal shear, actual s1 and s2: 0.5300 GPa
change from unequal stresses: -2.02 %
basal-plane tilt in film: 0.189 deg
shear change from lattice distortion: -0.90 %
piezo e31, e33, e15: -0.4, 0.7, -0.3 C/m^2
assumed field along normal: 1.0 MV/cm
shear change from that field: 1.68 %
expansion a, c: 5.6e-06, 3.2e-06 1/K
heating: 800 K
c/a after heating: 1.6229
factor change from heating: 0.17 %
Burgers vector length: 0.3189 nm
Poisson ratio in line energy: 0.20
line-energy prefactor K: 0.976 GPa nm^2
slip work per thickness: 0.1749 GPa nm
critical thickness, k=1: 24.2 nm
critical thickness, k=4: 33.8 nm
line back stress at film thickness, k=1: 0.299 GPa
line back stress at film thickness, k=4: 0.381 GPa
OK
```
